# How shortening an oxygen pair lets two holes bind as peroxide

In the example treated here, two holes placed on neighbouring oxide ions 3.10 Å apart repel each other by 1.95 eV. If the ions are free to move, they close up to 1.51 Å, and the same two holes are then bound by 1.05 eV relative to two holes at the top of the valence band. The repulsion has not gone away: at the short distance it still costs 3.0 eV. What pays for it is the rise of a filled antibonding level, which the holes empty.

Consider two $\mathrm{O^{2-}}$ ions at distance $d$ in an oxide, each with a filled $2p$ orbital pointing at the other. Both orbitals have energy $e_0$, and their phases are chosen so that their overlap $S$ is positive. The coupling $h$ between them contains a part $e_0S$ that merely reflects the choice of energy zero. The remainder is taken proportional to the overlap, $h-e_0S=-\kappa S$ with $\kappa>0$. The levels follow from

$$
\begin{pmatrix} e_0 & h\\ h & e_0\end{pmatrix}c
= e\begin{pmatrix}1&S\\S&1\end{pmatrix}c .
$$

By symmetry the solutions are the sum and the difference of the orbitals, with energies $(e_0+h)/(1+S)$ and $(e_0-h)/(1-S)$. Inserting $h=e_0S-\kappa S$ gives

$$
e_b=e_0-\frac{\kappa S}{1+S},\qquad
e_a=e_0+\frac{\kappa S}{1-S}.
$$

The antibonding level rises by more than the bonding level falls, because of the denominators. With $S=S_1e^{-(d-d_1)/\lambda}$ we have $dS/dd=-S/\lambda$, and since the derivative of $S/(1-S)$ with respect to $S$ is $1/(1-S)^2$,

$$
\frac{de_a}{dd}=-\frac{\kappa S}{\lambda(1-S)^2}<0 .
$$

Shortening therefore raises the antibonding level, and ever more steeply. The exponential is an assumed form, not a calculated overlap. The true overlap of two $p$ orbitals pointing at each other levels off at short distance and then falls, so the steepness found here belongs to the model. Nor can the form be continued to $S\to1$, where $e_a$ would diverge.

As long as both levels are full, this rise is a cost. Relative to separated ions, the four electrons contribute

$$
2e_a+2e_b-4e_0=2\kappa S\left(\frac1{1-S}-\frac1{1+S}\right)=\frac{4\kappa S^2}{1-S^2}.
$$

Let $R(d)$ collect the elastic energy of the surrounding cage and the repulsion of the other closed shells. The energy of the pair without holes is then

$$
F_0(d)=R(d)+\frac{4\kappa S^2}{1-S^2}.
$$

The valence-band top lies at $E_v=e_0+D$. I count every energy from a state in which the holes sit at the band top, far from the pair. To move one hole onto the pair, an electron leaves $e_a$ and fills the hole at $E_v$, so

$$
F_1(d)=F_0(d)-(e_a-E_v).
$$

The levels are removal energies of the filled shell. Hence a single hole has no further interaction term, and repulsion enters only when a second hole arrives.

For two holes, it is convenient to use orthogonal orbitals localized on the two sites, formed from the sum and difference of the normalized bonding and antibonding orbitals. Their common energy $\bar e$ and hopping $t$ are half the sum and half the difference of the two levels:

$$
\bar e=e_0+\frac{\kappa S^2}{1-S^2},\qquad
t=\frac{\kappa S}{1-S^2},\qquad \bar e+t=e_a .
$$

Two holes on the same site repel by $U$, and on different sites by $V(d)$, with $U\ge V>0$. Take the even singlet with both holes on one site or the other, and the singlet with one hole on each. Each of the two doubly occupied configurations is linked to each of the two shared ones by one hop. With the normalization $1/\sqrt2$ of both states, the coupling has magnitude $4t/2=2t$; its sign can be changed by reversing the phase of one orbital. The matrix and its lower root are

$$
\begin{pmatrix}U&-2t\\-2t&V\end{pmatrix},\qquad
\frac{U+V}{2}-\sqrt{J^2+4t^2},\qquad J=\frac{U-V}{2}.
$$

The remaining two-hole states are the triplet at $V$ and the odd singlet at $U$. Neither is lower, since the square root is at least $J$. Removing two electrons from the mean level and placing them at $E_v$ costs $2(E_v-\bar e)$. Define the correlation gain

$$
C=\sqrt{4t^2+J^2}-2t ,
$$

which is what the holes save by avoiding each other, compared with both occupying the antibonding orbital independently. Using $\bar e+t=e_a$,

$$
F_2=F_0-2(e_a-E_v)+\frac{U+V}{2}-C .
$$

The average $(U+V)/2$ appears because two independent holes in a symmetric orbital pair are found on the same site half the time. Diagonalizing all sixteen occupations of the two orbitals, at five distances from 1.35 to 3.3 Å and for $U=2$, 4 and 9 eV, reproduces $F_0$, $F_1$ and $F_2$ to one part in $10^5$ or better.

The bond becomes visible when the overlap repulsion in $F_0$ is combined with the two emptied levels:

$$
\frac{4\kappa S^2}{1-S^2}-\frac{2\kappa S}{1-S}
=\frac{4\kappa S^2-2\kappa S(1+S)}{1-S^2}
=-\frac{2\kappa S}{1+S}.
$$

Since $2E_v=2e_0+2D$, this leaves

$$
F_2=R+2D-\frac{2\kappa S}{1+S}+\frac{U+V}{2}-C .
$$

The third term is $2(e_b-e_0)$, the energy of one bonding electron pair. The two electrons that cancelled this bond in the filled shell are gone. Two holes bind relative to the band top if, at some distance,

$$
\frac{2\kappa S}{1+S}+C>2D+\frac{U+V}{2}+R-\min F_0 .
$$

A level $e_a$ above $E_v$ is thus not enough: the gain must also cover repulsion and strain.

Without shortening, moreover, the two holes do not attract each other. At fixed distance their interaction is

$$
F_2+F_0-2F_1=\frac{U+V}{2}-C .
$$

Because $\sqrt{4t^2+J^2}\le 2t+J$, we have $C\le J$, and the right side is at least $(U+V)/2-(U-V)/2=V$. Within this model, holes on a rigid pair always repel. For $t\to0$ the bound is reached, with one hole on each ion. For $t\gg J$, expansion of the root gives $C\simeq J^2/4t$, and the repulsion approaches $(U+V)/2$.

Attraction can appear when each charge state takes its own distance. The effective repulsion is then

$$
U_{\rm eff}=\min F_2+\min F_0-2\min F_1 ,
$$

and a negative value means that two pairs with one hole each gain energy by becoming one filled pair and one peroxide.

A linear theory shows what is needed. Let $x$ be the shortening from rest, $K$ the stiffness of $F_0$, $g$ the rise of $e_a$ per unit shortening, $\delta$ the depth of $e_a$ below $E_v$ at rest, and $U_p$ a constant repulsion. Up to a constant,

$$
F_n=\tfrac12Kx^2+n(\delta-gx)+\tfrac12n(n-1)U_p .
$$

The minimum is at $x=ng/K$, where the lattice gain is $-n^2g^2/2K$. The terms in $\delta$ cancel in $U_{\rm eff}$, and

$$
U_{\rm eff}=U_p-\frac{4g^2}{2K}+2\,\frac{g^2}{2K}=U_p-\frac{g^2}{K}.
$$

For numbers, take $\kappa=18$ eV, $S_1=0.33$ at $d_1=1.5$ Å, $\lambda=0.75$ Å, $D=1.2$ eV and $U=4$ eV. The remaining energies are

$$
R=\tfrac12k(d-d_c)^2+Be^{-(d-d_1)/\rho},\qquad
V=\frac{U}{\sqrt{1+(4\pi\varepsilon_0\varepsilon\,Ud/e^2)^2}},
$$

with $k=1$ eV/Å$^2$, $d_c=2.8$ Å, $B=1.8$ eV, $\rho=0.25$ Å and $\varepsilon=4$. The form of $V$ passes from $U$ at zero distance to the screened Coulomb law at large distance. The overlap chosen is large. For two Slater $2p$ orbitals of exponent $\zeta$ pointing at each other, $S=e^{-y}(y^4/15+2y^3/15-y^2/5-y-1)$ with $y=\zeta d$ and $d$ in bohr; this never exceeds 0.333, reached near $y=4.5$, where its slope is zero. At 1.5 Å it is 0.21, 0.29 and 0.33 for $\zeta=2.275$, 1.925 and 1.6. Using these overlaps in place of the exponential, with $\kappa$ and the other parameters unchanged, gives two-hole binding energies of about $-1.6$, $+0.3$ and $+2.1$ eV. Whether the pair binds at all thus depends on the overlap assumed, and the numbers below illustrate one case.

At rest $S=0.0389$, so $g=18(0.0389)/[0.75(0.961)^2]\approx1.0$ eV/Å. The stiffness is about 1.8 eV/Å$^2$: 1.0 from the cage, $16\kappa S^2/\lambda^2\approx0.8$ from the overlap repulsion, and little from the other shells. The linear result is $1.95-1.0^2/1.8\approx+1.4$ eV, still repulsive. The full curves give $U_{\rm eff}=-0.80$ eV. The linear theory fails because the slope of $e_a$ is not constant; at the peroxide distance, where $S=0.327$, it has grown to about 17 eV/Å.

The minima of $F_0$, $F_1$ and $F_2$ lie at 3.10, 2.26 and 1.51 Å. Between the first and the last, $e_a$ moves from 0.47 eV below the band top to 7.56 eV above it. At 1.51 Å the terms of $F_2$, less the rest energy of the filled pair, are in eV

$$
-8.88+2.40+3.03-0.04+0.84+1.76-0.16=-1.05 .
$$

In order, they are the bonding pair, the removal of two holes from the band top, repulsion, correlation, cage strain, the other closed shells, and $-\min F_0$. The binding energy $E_b=1.05$ eV is a small difference of large terms. With the other parameters fixed, it is 1.62 eV for $U=3$ eV and 0.54 eV for $U=5$ eV, and it vanishes at $U=6.15$ eV.

The central premise, that the antibonding level rises on shortening, can be examined in a real peroxide unit. For $\mathrm{H_2O_2}$ with O–H lengths of 0.97 Å, O–O–H angles of 100° and a dihedral angle of 112° held fixed, restricted Hartree–Fock in the minimal STO-3G basis puts the lowest empty orbital at 6.27, 9.31 and 13.89 eV for O–O distances of 1.8, 1.6 and 1.4 Å. In a Mulliken analysis, about 93% or more of its weight is on oxygen. The mean rise between 1.6 and 1.4 Å is 22.9 eV/Å, against 17.9 eV/Å in the model. This supports the direction of the effect. The similar size is not a confirmation of the model's parameters: the calculation contains neither electron correlation nor a crystal, and empty orbitals depend strongly on the basis, which is minimal here; in larger bases such as 6-31G or cc-pVDZ the lowest empty orbital at 1.4 Å is no longer the O–O antibonding one. The model value, for its part, uses $S=0.38$ at 1.4 Å, more than two Slater $2p$ orbitals can reach.

Holes arrive one at a time, so the route to the peroxide passes through $F_1$. The first hole can be captured where $F_0=F_1$, that is $e_a=E_v$. This happens at 2.75 Å, 0.14 eV above rest. The one-hole state is bound by 0.13 eV. The second capture requires $F_1=F_2$, at 1.96 Å and 0.27 eV above the one-hole minimum. At that crossing $e_a$ already stands 2.7 eV above the band top, yet the two-hole pair is still about 0.15 eV higher than the filled pair at rest with two band holes. This is a direct case of a raised level that does not yet bind.

Whether the peroxide is the stable state depends on where the electrons are. If the two removed electrons go to a reservoir at Fermi energy $E_F$, its formation energy is

$$
\Delta E=-E_b+2(E_F-E_v),
$$

which is negative only for $E_F<E_v+E_b/2$, here 0.53 eV above the band top. With a gap $E_g=3.1$ eV and the electrons at the conduction-band edge, the peroxide lies $2(3.10)-1.05=5.15$ eV above the filled pair. In an n-type oxide it can therefore be at best metastable, and its formation needs a supply of holes, for example from illumination.

At its equilibrium distance the peroxide's empty level is too high to accept an electron, but this protects it only weakly. At the peroxide minimum the first added electron would enter at $F_1-F_2=4.57$ eV above $E_v$, which is 1.47 eV above the conduction-band edge. Capture becomes possible when the bond stretches to 1.61 Å, where $F_1=F_2+E_g$. The classical barrier is only 0.10 eV. The stretching quantum is 0.11 eV, so zero-point motion alone supplies about half of that, and the barrier should be read as small, not as a precise height.

Free holes also lose entropy when they bind. For a nondegenerate band with effective density of states $N_v$ and hole density $p$, the hole quasi-Fermi level lies $kT\ln(N_v/p)$ above $E_v$. In equilibrium with these holes, and without vibrational terms, the peroxide is favoured if

$$
E_b>2kT\ln\frac{N_v}{p}.
$$

At 333 K, with chosen values $N_v=10^{20}$ cm$^{-3}$ and $p=10^{14}$ cm$^{-3}$, the right side is $2(0.0287)\ln10^6=0.79$ eV. The change in zero-point energy takes another 0.04 eV, leaving a margin of about 0.2 eV. Without the zero-point term, the margin disappears at $p\approx1\times10^{12}$ cm$^{-3}$. A single hole would pay 0.40 eV for a binding of 0.13 eV, so one-hole pairs are less favourable than filled pairs at this density as long as polarization of the surrounding ions is left out.

Each peroxide carries a charge $+2e$ relative to the filled pair. If $N$ of them per unit area lie at the interface between channel and gate insulator, and keep their charge during the measurement, the threshold voltage moves by

$$
\Delta V_T=-\frac{2eN}{C_i}.
$$

For 100 nm of $\mathrm{SiO_2}$, $C_i=34.5$ nF/cm$^2$, and a chosen density $N=10^{11}$ cm$^{-2}$ gives $-0.93$ V. The model does not predict $N$.

These parameters are meant to resemble an amorphous In–Ga–Zn oxide transistor under negative gate bias and illumination. A gap near 3 eV, oxygen neighbours roughly 3 Å apart and a peroxide bond near 1.5 Å are typical rough values; $\kappa$, $S_1$, $\lambda$, $D$, $U$ and the cage and core constants are choices. Free holes at a sharp band top are also an idealization: in an amorphous oxide holes tend to localize in valence-band tail states, which lowers the reference state and with it the binding. Such devices do show negative threshold shifts, but ionized oxygen vacancies, hydrogen-related defects and holes trapped in the insulator are competing explanations. Recovery can take hours or longer, which a barrier of 0.10 eV does not explain by itself. A shortage of electrons in the depleted channel may contribute; that is a conjecture. One seriously broken assumption is that the surrounding ions do not polarize. A Born estimate with radius $r=2.5$ Å and static dielectric constant $\varepsilon_s=10$ gives the ionic part of the polarization an energy $-n^2b$ for $n$ holes, with $b=\frac{e^2}{8\pi\varepsilon_0r}\left(\frac1\varepsilon-\frac1{\varepsilon_s}\right)=0.43$ eV for $\varepsilon=4$. The peroxide would be lowered by $4b=1.73$ eV, more than $E_b$ itself, and two separate one-hole pairs by 0.86 eV together. The binding of a single hole would then be $0.13+0.43=0.56$ eV, more than its entropy cost of 0.40 eV, so a one-hole pair would become more favourable than a filled pair. One-hole pairs would nevertheless remain rare in equilibrium, because the peroxide gains still more: $U_{\rm eff}$ falls by $2b$, from $-0.80$ to $-1.66$ eV. In the same linear polarization model, a one-hole state in surroundings still adapted to two holes has polarization energy $4b-4b=0$, where the first term is the stored energy and the second the interaction. The electron-accepting level of the peroxide thus moves up by 1.73 eV, which would raise the recovery barrier by an amount not calculated here.

The electronic screening constant acts in two opposite ways. Without ionic polarization, changing it from 4 to 2.5 or 6 moves $E_b$ to 0.68 or 1.36 eV, because $V$ changes. But $b$ depends on it too, and with polarization included the binding $E_b+4b$ is 4.13, 2.78 and 2.13 eV for $\varepsilon=2.5$, 4 and 6, so the trend is reversed. A field of 1 MV/cm along the peroxide matters much less: the potential difference between its two ions is 0.015 V, and for equally shared holes its first-order effect on the binding cancels. In a disordered film, rest distances and cage stiffness vary from pair to pair, so the binding condition selects particular sites; how many there are is a question about the structure of the film, which a single pair cannot answer. The remaining values are in the numerical output.

## Numbers as computed

```
kappa 18.0 eV; S1 0.33 at d1 1.50 A; lambda 0.75 A
D 1.20 eV; U 4.00 eV; screening 4.0; gap 3.10 eV
cage k 1.00 eV/A^2, centre 2.80 A
core B 1.80 eV, rho 0.25 A
distance, no hole / one / two: 3.103 / 2.263 / 1.506 A
minimum F0 / F1 / F2: 0.158 / 0.030 / -0.894 eV
overlap at rest / in peroxide: 0.0389 / 0.3273
e_a - Ev at rest: -0.471 eV
e_a - Ev at peroxide distance: 7.559 eV
V at peroxide distance: 2.052 eV
Budget at peroxide distance:
  bonding electron pair: -8.878 eV
  two holes taken from band top: 2.400 eV
  hole repulsion (U+V)/2: 3.026 eV
  correlation -C: -0.036 eV
  cage strain: 0.837 eV
  other closed shells: 1.756 eV
  minus F0 at rest: -0.158 eV
binding of two band holes Eb: 1.052 eV
binding of one band hole: 0.128 eV
hole repulsion at fixed rest distance: 1.947 eV
effective U after relaxation: -0.797 eV
critical on-site U for Eb = 0: 6.153 eV
two-hole/no-hole level above Ev: 0.526 eV
peroxide + 2 conduction electrons above filled: 5.148 eV
first-electron level above Ev in peroxide: 4.569 eV
first-hole crossing 2.748 A, barrier 0.138 eV
second-hole crossing 1.957 A, barrier 0.273 eV
recovery crossing 1.606 A, barrier 0.099 eV
H2O2 RHF/STO-3G LUMO at 1.4 / 1.6 / 1.8 A: 13.89 / 9.31 / 6.27 eV
LUMO weight on oxygen at 1.4 / 1.6 / 1.8 A: 0.93 / 0.98 / 0.99
mean rise 1.6 to 1.4 A, RHF / model: 22.9 / 17.9 eV/A
temperature 333 K, kT 0.0287 eV
peroxide stretch quantum: 0.110 eV
zero-point change on binding two holes: 0.040 eV
Nv 1.0e+20 cm^-3, hole density 1.0e+14 cm^-3
entropy cost of two holes: 0.793 eV
hole density where Eb equals entropy cost: 1.09e+12 cm^-3
Eb for U = 3 / 5 eV: 1.620 / 0.541 eV
Eb for screening 2.5 / 6: 0.675 / 1.362 eV
Born estimate: static constant 10, radius 2.5 A
ionic polarization, pair / two single holes: 1.728 / 0.864 eV
field 1.0 MV/cm across peroxide: 0.0151 eV
SiO2 100 nm, capacitance 34.53 nF/cm^2
peroxides 1.0e+11 cm^-2, threshold shift -0.928 V
```
